# Diabatic coupling from a Landau-Zener probability for a slow silicon ion: a numerical check

```python
"""
Result under test: for two diabatic levels with energy difference alpha*t and
constant coupling V, the probability of staying on the initial diabatic level is
    P = exp(-2 pi V^2 / (hbar alpha)),
so that V = sqrt(hbar alpha ln(1/P) / (2 pi)).
alpha = slope difference (J/m) times radial speed (m/s); tau = sqrt(hbar/alpha);
g = V / sqrt(hbar alpha) is the dimensionless coupling.
Propagation uses the Schroedinger equation in SI units and never uses P(V).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

hbar, eV, nm, fs = const.hbar, const.e, 1e-9, 1e-15
u_mass = const.physical_constants["atomic mass constant"][0]
bohr = const.physical_constants["Bohr radius"][0]

# Inputs of the example
ion_energy = 1000 * eV
mass_si, mass_p = 27.977 * u_mass, 30.974 * u_mass
slope = 50 * eV / nm
r_cross = 0.15 * nm
p_given, p_error = 0.60, 0.03
temperature = 300.0

speed = np.sqrt(2 * ion_energy / mass_si)
alpha = slope * speed
tau = np.sqrt(hbar / alpha)


def coupling_from_probability(p):
    return np.sqrt(hbar * alpha * np.log(1 / p) / (2 * np.pi))


def evolution(hamiltonian, t_start, t_end, steps=2**14):
    """Time-ordered product of midpoint exponentials; steps is a power of two."""
    dt = (t_end - t_start) / steps
    middles = t_start + (np.arange(steps) + 0.5) * dt
    energies, vectors = np.linalg.eigh(hamiltonian(middles))
    phases = np.exp(-1j * energies * dt / hbar)
    factors = (vectors * phases[:, None, :]) @ np.swapaxes(vectors, 1, 2)
    while len(factors) > 1:
        factors = factors[1::2] @ factors[0::2]
    return factors[0]


def dressed_state(hamiltonian, t):
    """Adiabatic state that has the largest weight on diabatic level 0."""
    _, vectors = np.linalg.eigh(hamiltonian(np.array([t]))[0])
    return vectors[:, np.argmax(np.abs(vectors[0]))]


def stay_probability(hamiltonian, t_start, t_end, steps=2**14):
    start = dressed_state(hamiltonian, t_start)
    end = dressed_state(hamiltonian, t_end)
    return abs(end @ evolution(hamiltonian, t_start, t_end, steps) @ start) ** 2


def two_level(difference, coupling):
    """Hamiltonian from functions of time for level difference and coupling."""
    def hamiltonian(t):
        h = np.zeros((len(t), 2, 2))
        h[:, 0, 0] = difference(t) / 2
        h[:, 1, 1] = -difference(t) / 2
        h[:, 0, 1] = h[:, 1, 0] = coupling(t)
        return h
    return hamiltonian


def linear_crossing(v):
    return two_level(lambda t: alpha * t, lambda t: v + 0 * t)


window = 40.0
v_found = coupling_from_probability(p_given)
g = v_found / np.sqrt(hbar * alpha)

# Direct propagation with the recovered coupling, and for other probabilities
p_direct = stay_probability(linear_crossing(v_found), -window * tau, window * tau)
assert abs(p_direct - p_given) < 1e-4
for p_test in (0.95, 0.30, 0.05):
    v_test = coupling_from_probability(p_test)
    p_back = stay_probability(linear_crossing(v_test), -window * tau, window * tau)
    assert abs(p_back - p_test) < 1e-4

# Inversion by root finding on the propagated probability alone
v_blind = eV * brentq(
    lambda x: stay_probability(linear_crossing(x * eV), -window * tau,
                               window * tau) - p_given, 0.2, 1.0, xtol=1e-7)
assert abs(v_blind / v_found - 1) < 2e-4

# Bare diabatic start and end: finite-window error of order g/window
p_bare = abs(evolution(linear_crossing(v_found), -window * tau,
                       window * tau)[0, 0]) ** 2
bare_bound = 4 * g / window * np.sqrt(p_given * (1 - p_given))
assert abs(p_bare - p_given) < 1.1 * bare_bound


# Contour-integral solution, with level 2 flat, against propagation
def contour_amplitudes(s):
    line = np.linspace(-14, 14, 8001)
    direction = np.exp(1j * np.pi / 4)
    w = 1j + line * direction
    log_w = np.log(-1j * w) + 1j * np.pi / 2    # cut on negative imaginary axis
    norm = np.exp(-np.pi * g**2) / np.sqrt(2 * np.pi)
    transform = norm * np.exp(0.5j * w**2 - 1j * g**2 * log_w - 1j * w * s)
    dw = direction * (line[1] - line[0])
    return np.array([transform.sum() * dw, (g * transform / w).sum() * dw])


def flat_second_level(t):
    h = np.zeros((len(t), 2, 2))
    h[:, 0, 0] = alpha * t
    h[:, 0, 1] = h[:, 1, 0] = v_found
    return h


early, late = contour_amplitudes(-3.0), contour_amplitudes(3.0)
contour_norm = np.sum(np.abs(early) ** 2)
contour_error = np.max(np.abs(
    evolution(flat_second_level, -3 * tau, 3 * tau) @ early - late))
assert abs(contour_norm - 1) < 1e-6
assert contour_error < 1e-5


# Error propagation: derivative of the recovery against the closed formula
def relative_sensitivity(p, h=1e-4):
    change = coupling_from_probability(p + h) - coupling_from_probability(p - h)
    return abs(change) / (2 * h) / coupling_from_probability(p)


relative_error = p_error / (2 * p_given * np.log(1 / p_given))
assert abs(relative_sensitivity(p_given) * p_error / relative_error - 1) < 1e-5
best_p = minimize_scalar(relative_sensitivity, bounds=(0.05, 0.9),
                         method="bounded", options={"xatol": 1e-7}).x
assert abs(best_p - np.exp(-1)) < 1e-3

# Three parallel host levels with the same summed squared coupling
host_energies = np.array([-2.0, 0.0, 2.0]) * eV
host_couplings = v_found * np.sqrt([0.5, 0.3, 0.2])


def several_hosts(t):
    h = np.zeros((len(t), 4, 4))
    h[:, 0, 0] = alpha * t
    for k in range(3):
        h[:, k + 1, k + 1] = host_energies[k]
        h[:, 0, k + 1] = h[:, k + 1, 0] = host_couplings[k]
    return h


p_hosts = stay_probability(several_hosts, -window * tau, window * tau)
assert abs(p_hosts - p_given) < 5e-4

# In and out passage, scanned over one period of the phase between crossings
two_pass = []
for phase in 2 * np.pi * np.arange(16) / 16:
    depth = np.sqrt(100 + phase) * tau
    h_two = two_level(lambda t, d=depth: alpha * (np.abs(t) - d),
                      lambda t: v_found + 0 * t)
    t_far = depth + 30 * tau
    two_pass.append(stay_probability(h_two, -t_far, t_far, 2**15))
two_pass = np.array(two_pass)
p_two_formula = p_given**2 + (1 - p_given) ** 2
assert abs(two_pass.mean() - p_two_formula) < 0.01
assert abs(two_pass.min() - (1 - 2 * p_given) ** 2) < 0.02
assert abs(two_pass.max() - 1) < 0.02
root = np.sqrt(2 * p_given - 1)
v_two_low = coupling_from_probability((1 + root) / 2)
v_two_high = coupling_from_probability((1 - root) / 2)


# Repulsion between the Si and P cores: ZBL universal potential
def screening(x):
    return (0.1818 * np.exp(-3.2 * x) + 0.5099 * np.exp(-0.9423 * x)
            + 0.2802 * np.exp(-0.4029 * x) + 0.02817 * np.exp(-0.2016 * x))


def zbl_energy(r):
    length = 0.8854 * bohr / (14**0.23 + 15**0.23)
    coulomb = 14 * 15 * const.e**2 / (4 * np.pi * const.epsilon_0 * r)
    return coulomb * screening(r / length)


assert abs(screening(0.0) - 1) < 1e-3
relative_energy = ion_energy * mass_p / (mass_si + mass_p)
repulsion = zbl_energy(r_cross)
r_min = nm * brentq(lambda x: zbl_energy(x * nm) / relative_energy - 1, 0.001, 0.15)
slowing_shift = (1 - repulsion / relative_energy) ** 0.25 - 1
thermal_speed = np.sqrt(const.k * temperature / mass_p)

# Neglected shapes of the crossing, each propagated with the same coupling
bend, decay, impact = 0.10 * nm, 0.10 * nm, 0.075 * nm
h_bent = two_level(lambda t: slope * bend * np.tanh(speed * t / bend),
                   lambda t: v_found + 0 * t)
p_bent = stay_probability(h_bent, -0.8 * nm / speed, 0.8 * nm / speed)
h_decay = two_level(lambda t: -alpha * t,
                    lambda t: v_found * np.exp(speed * t / decay))
p_decay = stay_probability(h_decay, -0.6 * nm / speed, (r_cross - r_min) / speed)
h_impact = two_level(
    lambda t: slope * (np.sqrt(impact**2 + (speed * t) ** 2) - r_cross),
    lambda t: v_found + 0 * t)
p_impact = stay_probability(h_impact, -0.9 * nm / speed, 0.0)
radial_factor = np.sqrt(1 - (impact / r_cross) ** 2)
p_impact_formula = np.exp(-2 * np.pi * v_found**2 / (hbar * alpha * radial_factor))


def inferred_shift(p):
    return 100 * (coupling_from_probability(p) / v_found - 1)


print(f"ion energy: {ion_energy/eV:.0f} eV")
print(f"Si mass, P mass: {mass_si/u_mass:.3f}, {mass_p/u_mass:.3f} u")
print(f"slope difference: {slope*nm/eV:.1f} eV/nm")
print(f"crossing distance: {r_cross/nm:.3f} nm")
print(f"given stay probability: {p_given:.2f} +- {p_error:.2f}")
print(f"ion speed: {speed:.4e} m/s")
print(f"slope difference in SI: {slope:.4e} J/m")
print(f"sweep rate: {alpha:.4e} J/s")
print(f"sweep rate: {alpha*fs/eV:.4f} eV/fs")
print(f"ln(1/P): {np.log(1/p_given):.5f}")
print(f"recovered coupling: {v_found:.4e} J")
print(f"recovered coupling: {v_found/eV:.4f} eV")
print(f"smallest adiabatic gap 2V: {2*v_found/eV:.4f} eV")
print(f"dimensionless coupling g: {g:.4f}")
print(f"time scale tau: {tau/fs:.4f} fs")
print(f"path in one tau: {speed*tau/nm:.4f} nm")
print(f"relative error of V: {100*relative_error:.2f} %")
print(f"error of V: {relative_error*v_found/eV:.4f} eV")
print(f"V at P+error: {coupling_from_probability(p_given+p_error)/eV:.4f} eV")
print(f"V at P-error: {coupling_from_probability(p_given-p_error)/eV:.4f} eV")
print(f"P of least relative error: {best_p:.4f}")
print(f"half-window of propagation: {window:.0f} tau = {window*tau/fs:.2f} fs")
print(f"propagated P, adiabatic ends: {p_direct:.6f}")
print(f"propagated P, bare diabatic ends: {p_bare:.6f}")
print(f"bound on bare-end error: {bare_bound:.4f}")
print(f"V from root finding on propagation: {v_blind/eV:.5f} eV")
print(f"contour solution, norm at s=-3: {contour_norm:.8f}")
print(f"contour against propagation, error: {contour_error:.1e}")
print(f"P with three host levels over 4 eV: {p_hosts:.5f}")
print(f"two passes, mean P propagated: {two_pass.mean():.4f}")
print(f"two passes, mean P formula: {p_two_formula:.4f}")
print(f"two passes, min and max P: {two_pass.min():.4f}, {two_pass.max():.4f}")
print(f"V if given P were a two-pass mean: {v_two_low/eV:.4f} eV")
print(f"  or, second solution: {v_two_high/eV:.4f} eV")
print(f"bending length of levels: {bend/nm:.3f} nm")
print(f"P with bent levels: {p_bent:.4f}")
print(f"  shift of inferred V: {inferred_shift(p_bent):+.1f} %")
print(f"decay length of coupling: {decay/nm:.3f} nm")
print(f"P with exponential coupling: {p_decay:.4f}")
print(f"  shift of inferred V: {inferred_shift(p_decay):+.1f} %")
print(f"impact parameter, straight path: {impact/nm:.3f} nm")
print(f"radial speed factor at crossing: {radial_factor:.4f}")
print(f"P at this impact parameter, propagated: {p_impact:.4f}")
print(f"P from formula with radial speed: {p_impact_formula:.4f}")
print(f"  shift of V inferred head-on: {inferred_shift(p_impact):+.1f} %")
print(f"relative kinetic energy: {relative_energy/eV:.1f} eV")
print(f"ZBL repulsion at crossing: {repulsion/eV:.2f} eV")
print(f"head-on closest approach: {r_min/nm:.4f} nm")
print(f"correction to V for slowing, at fixed P: {100*slowing_shift:+.2f} %")
print(f"temperature: {temperature:.0f} K")
print(f"thermal speed of P atom: {thermal_speed:.1f} m/s")
print(f"shift of V from thermal speed: {50*thermal_speed/speed:.2f} %")
print("done: every assertion held")
```

Output:

```
ion energy: 1000 eV
Si mass, P mass: 27.977, 30.974 u
slope difference: 50.0 eV/nm
crossing distance: 0.150 nm
given stay probability: 0.60 +- 0.03
ion speed: 8.3051e+04 m/s
slope difference in SI: 8.0109e-09 J/m
sweep rate: 6.6531e-04 J/s
sweep rate: 4.1526 eV/fs
ln(1/P): 0.51083
recovered coupling: 7.5526e-20 J
recovered coupling: 0.4714 eV
smallest adiabatic gap 2V: 0.9428 eV
dimensionless coupling g: 0.2851
time scale tau: 0.3981 fs
path in one tau: 0.0331 nm
relative error of V: 4.89 %
error of V: 0.0231 eV
V at P+error: 0.4483 eV
V at P-error: 0.4945 eV
P of least relative error: 0.3679
half-window of propagation: 40 tau = 15.93 fs
propagated P, adiabatic ends: 0.599997
propagated P, bare diabatic ends: 0.586717
bound on bare-end error: 0.0140
V from root finding on propagation: 0.47139 eV
contour solution, norm at s=-3: 1.00000000
contour against propagation, error: 6.1e-09
P with three host levels over 4 eV: 0.60000
two passes, mean P propagated: 0.5200
two passes, mean P formula: 0.5200
two passes, min and max P: 0.0417, 0.9987
V if given P were a two-pass mean: 0.3751 eV
  or, second solution: 0.7479 eV
bending length of levels: 0.100 nm
P with bent levels: 0.6027
  shift of inferred V: -0.4 %
decay length of coupling: 0.100 nm
P with exponential coupling: 0.6183
  shift of inferred V: -3.0 %
impact parameter, straight path: 0.075 nm
radial speed factor at crossing: 0.8660
P at this impact parameter, propagated: 0.5525
P from formula with radial speed: 0.5544
  shift of V inferred head-on: +7.8 %
relative kinetic energy: 525.4 eV
ZBL repulsion at crossing: 10.01 eV
head-on closest approach: 0.0490 nm
correction to V for slowing, at fixed P: -0.48 %
temperature: 300 K
thermal speed of P atom: 283.8 m/s
shift of V from thermal speed: 0.17 %
done: every assertion held
```
